# Why Negative Gate Bias Raises Reverse-Conduction Loss in Normally-Off GaN HEMTs

## The decision

A loss budget for a half-bridge needs a value for the gate voltage that holds each transistor off. Zero volts is enough to turn off a normally-off transistor. A bias of $-3$ V gives more margin against a voltage spike that could turn it on by accident. The choice also changes the loss in the dead times, the short intervals in which both gates are off and the inductor still drives its current.

Take a low-side GaN high-electron-mobility transistor (HEMT) with its source at ground and its drain at the midpoint of the half-bridge. The load draws 20 A out of the midpoint, so during a dead time this current must flow through the transistor from source to drain. For the device treated below, the average dead-time loss is 2.28 W with the gate at 0 V and 4.68 W with the gate at $-3$ V. Load current, dead time and switching frequency are held fixed in this comparison.

The explanation is that the drain acts as the source of electrons. The current needs a certain gate voltage relative to the drain. If the gate is lowered relative to the source, the drain must go lower by the same amount.

## Which end is the source?

The conventional current $I$ is counted positive when it flows from the source terminal to the drain terminal. The reverse voltage is $V_{SD}=V_S-V_D$, also positive here. Gate voltages are $V_{GS}=V_G-V_S$ and $V_{GD}=V_G-V_D$. Subtracting them gives

$$V_{GD}-V_{GS}=V_S-V_D=V_{SD},\qquad V_{GD}=V_{GS}+V_{SD}.$$

The terminal names belong to the contacts. The channel responds to potentials: electrons enter from the end at lower electric potential and leave at the higher one. In forward operation they enter at the source. In reverse they enter at the drain, which is then the effective source, and $V_{GD}$ controls their entry.

A silicon power MOSFET has a p-n junction between source and drain, its body diode, which carries reverse current when the gate is off. The lateral GaN HEMT considered here has no such junction. In the dead time after the high-side transistor turns off, the inductor pulls the midpoint down. The drain passes below ground and continues to fall until $V_{GD}$ is high enough to open the channel at the drain end. The device then conducts, although $V_{GS}$ is still below threshold.

The reversal of roles can be isolated by keeping the gate at 0 V and changing the polarity alone. With 2.846 V from source to drain, the model channel carries 20 A. With 2.846 V from drain to source, it carries $2\times10^{-25}$ A. The second number means that this path is closed; it is no estimate of the leakage of a real transistor, which has other paths.

## First contribution: threshold and overdrive

Let $x$ run along the gated channel from its drain end, $x=0$, to its source end, $x=L$. Let $V(x)$ be the channel voltage measured from the drain end, and let $U$ be its value at $x=L$. Primes denote the ends of the gated channel, inside the access resistances. In the gradual-channel approximation, with constant mobility $\mu$ and gate width $W$, the magnitude of the current is

$$I=W\mu\,q n\,\frac{dV}{dx},$$

where $n$ is the electron density per area and $q$ the elementary charge. No current leaves through the gate, so $I$ is the same at every $x$. Integration over the length gives

$$IL=W\mu\int_0^U q n\,dV .$$

The gate and channel form a capacitor of capacitance $C$ per area. Above threshold,

$$qn=C(V_{ov}-V),\qquad V_{ov}=V_{GD'}-V_{th},$$

and for $V>V_{ov}$ this approximation sets $n=0$. The overdrive $V_{ov}$ is the excess of the gate voltage over threshold at the end where electrons enter.

If $U\ge V_{ov}$, the integral receives nothing from voltages above $V_{ov}$:

$$\int_0^{V_{ov}}C(V_{ov}-V)\,dV=C\left(V_{ov}^2-\frac{V_{ov}^2}{2}\right)=\frac{C V_{ov}^2}{2}.$$

With $\beta=W\mu C/L$, the current and the overdrive it requires are

$$I=\frac{\beta}{2}V_{ov}^2,\qquad V_{ov}=\sqrt{\frac{2I}{\beta}} .$$

This is saturation: the current depends on the gate voltage at the drain end and no longer on $U$.

For the example, $W=200$ mm, $L=1.0$ µm, $\mu=1500$ cm²/Vs and $C=0.398$ µF/cm². In SI units,

$$\beta=\frac{0.200\times0.150\times3.98\times10^{-3}}{1.0\times10^{-6}}\approx119.5\ \mathrm{A/V^2},$$

and $V_{ov}=\sqrt{40/119.5}=0.578$ V. The threshold is 1.5 V, so the gate must stand about 2.08 V above the drain end of the channel.

## Second contribution: the access resistances

Between the drain terminal and the gated channel lies a long ungated region with resistance $R_D$. Current flows out through it towards the drain terminal, so the inner end is at the higher potential:

$$V_{D'}=V_D+IR_D,\qquad V_{GD'}=V_{GS}+V_{SD}-IR_D .$$

Setting $V_{GD'}=V_{th}+V_{ov}$ and solving for the terminal voltage gives

$$V_{SD}=V_{th}-V_{GS}+V_{ov}(I)+IR_D .$$

The source access resistance $R_S$ is absent, although current flows through it. The reason is that the channel drop is

$$U=V_{SD}-I(R_S+R_D).$$

At fixed $V_{SD}$, a larger $R_S$ takes voltage from $U$, and a saturated channel does not respond to $U$. The resistance $R_D$ does matter, because it lies between the drain terminal and the effective source and so reduces the controlling voltage.

Saturation must still be checked. Since $V_{S'}=V_S-IR_S$, the gate voltage at the source end is $V_{GS'}=V_{GS}+IR_S$. Using $U=V_{GD'}-V_{GS'}$, the condition $U\ge V_{ov}$ becomes

$$V_{GS}+IR_S\le V_{th}.$$

The drain region is 15 µm long, the sheet resistance is 500 ohm per square, and each contact contributes 0.5 ohm mm. Hence

$$R_D=\frac{500\times0.015+0.5}{200}\ \Omega=40\ \mathrm{m\Omega}.$$

The source region, 1 µm long, gives $R_S=5$ mΩ in the same way. At 20 A, $IR_D=0.800$ V and $IR_S=0.100$ V. With the gate at 0 V the condition reads $0.1<1.5$ V; a negative bias satisfies it with more room.

## Third contribution: the gate bias

At fixed current, $V_{ov}$ and $IR_D$ are fixed. Differentiation leaves

$$\left.\frac{dV_{SD}}{dV_{GS}}\right|_I=-1 .$$

Making the gate 3 V more negative raises $V_{SD}$ by 3 V. The contributions at $-3$ V can now be weighed by multiplying each voltage by 20 A:

| Contribution | Voltage | Power while conducting |
|---|---:|---:|
| Threshold | 1.50 V | 30.0 W |
| Overdrive | 0.58 V | 11.6 W |
| Drain access | 0.80 V | 16.0 W |
| Gate bias | 3.00 V | 60.0 W |

The sum is 5.88 V, or about 118 W during the dead time. The gate bias contributes about half. At $-5$ V the formula gives 7.88 V, and the bias term is the largest by a wider margin.

Two limits show when it matters most. In the simple formula, the overdrive and resistive terms vanish as $I\to0$ and $V_{SD}\to V_{th}-V_{GS}$: the negative bias shifts the voltage at which conduction begins. A real channel also carries a small subthreshold current below this voltage. At large current the term $IR_D$ grows fastest, so the bias takes a smaller share of the loss, while its absolute cost $I|V_{GS}|$ still rises in proportion to current.

## Where the extra energy goes

The gate voltage relative to the drain end is 2.046 V for both gate biases in the numerical channel model described below. The drain end is in the same condition, with an electron density of $1.37\times10^{12}$ cm$^{-2}$. What changes is the drop along the gated channel: 1.946 V at zero bias and 4.946 V at $-3$ V. The drops in the access regions are equal in the two cases, because the current is equal.

The additional 3 V therefore lies towards the source end of the channel, where the gate has depleted the electrons. With constant mobility the model squeezes this drop into an unphysically short length, so it gives the size of the drop but not its profile in a real transistor. Electrons crossing this region gain additional energy from the field and pass it to the crystal as heat. The power is $20\times3=60$ W while the current flows. It comes from the energy stored in the inductor. In this model no steady gate current flows, so the gate supply delivers none of it; the gate bias sets the voltage against which the inductor must drive its current.

The square-law picture makes the density zero beyond pinch-off, which cannot hold literally where a finite current flows at finite velocity. With a rough velocity limit $v_{sat}=1.5\times10^7$ cm/s, the density must be at least

$$n_{\min}=\frac{I}{qWv_{sat}}=4.2\times10^{11}\ \mathrm{cm^{-2}},$$

about 30% of the drain-end density found above with constant mobility. The share is somewhat smaller if the velocity limit is also included in the overdrive. The depleted part is thinly populated rather than empty.

## From voltage to average loss

One dead time of length $t_d$ dissipates $IV_{SD}t_d$. With a load current that keeps its direction, the low-side transistor conducts in reverse in both dead times of a switching period. At frequency $f$,

$$P=2t_df\,IV_{SD},\qquad \Delta P=2t_df\,I\,|\Delta V_{GS}| .$$

For $t_d=100$ ns and $f=200$ kHz, the conducting fraction is $2\times10^{-7}\times2\times10^5=0.040$. The extra loss from 0 to $-3$ V is

$$\Delta P=0.040\times20\times3=2.40\ \mathrm{W}.$$

Two simplifications enter here. First, the current is not constant. A 200 µH inductor between a 400 V bus and a 200 V output gives a ripple of 2.50 A peak to peak. The two dead times then occur near the top and the bottom of the ripple, and the current falls a little during each. Including this leaves 2.28 W and 4.68 W unchanged to the digits given: the higher current in one interval nearly balances the lower current in the other.

Second, after the high-side transistor turns off, the load current must first move the midpoint through the bus voltage. For an assumed total output charge of 120 nC this takes $120\ \mathrm{nC}/20\ \mathrm{A}=6$ ns. Reverse conduction is shortened by that time in one of the two intervals, or by 3% of their sum. The estimate of 4.68 W is thus too high by about 0.14 W on this account.

## Corrections to the channel law

**Thermal spread.** The full model replaces the linear charge law by that of a two-dimensional electron gas:

$$V_G-V_{ch}=V_{th}+\frac{qn}{C}+\frac{kT}{q}\ln\!\left(e^{n/(DkT)}-1\right),\qquad D=\frac{m^*}{\pi\hbar^2}.$$

Here $V_{ch}$ is the local channel voltage on the same reference as $V_G$, defined by the local Fermi level, $D$ is the density of states per area and energy, and $m^*=0.2\,m_e$. Numerical integration of the current, followed by a search for the voltage that carries 20 A, gives 2.846 V at zero bias and 5.846 V at $-3$ V. The simple formula gives 2.878 V and 5.878 V. The difference of 33 mV is comparable with $kT/q\approx26$ mV at 300 K, and the change with gate bias is still 3.000 V. This law leaves out the rise of the lowest subband energy with density. A triangular-well estimate puts that rise near 0.1 eV at the drain end and adds about 0.05 to 0.07 V to $V_{SD}$ at both biases. The digits of 2.846 V and 5.846 V therefore describe the model, while the 3 V difference is unaffected.

The origin of the difference can be examined in the cold. For $n\gg DkT$ the logarithm tends to $n/(DkT)$, and the last term becomes $n/(qD)=qn/C_q$ with $C_q=q^2D$. The two terms in $qn$ add as capacitors in series. The effective capacitance is $C/(1+C/C_q)$, and the overdrive grows by the factor $\sqrt{1+C/C_q}$. With this factor included, formula and full model differ by 0.65 mV at 30 K. At 300 K the drain-end density is only about $0.6\,DkT$, so this limit does not apply there. The factor adds 8.5 mV to the simple formula, and the full model lies 41 mV below the formula corrected in this way. That gap shrinks steadily on cooling, which supports thermal spread as the main cause of the room-temperature difference.

**Velocity saturation.** Suppose the electron speed is $\mu E/(1+\mu E/v_{sat})$ with $E=dV/dx$. Multiplying the current equation by the denominator and integrating gives

$$I\left(L+\frac{\mu U}{v_{sat}}\right)=W\mu C\left(V_{ov}U-\frac{U^2}{2}\right).$$

The current reaches a maximum as $U$ increases, and this maximum is taken as the saturated current. At 20 A the required overdrive rises from 0.578 V to 0.746 V, adding 0.17 V. The size depends on the assumed law: with the sharper form $\mu E/\sqrt{1+(\mu E/v_{sat})^2}$ the overdrive is 0.64 V, adding only 0.06 V. In this description the saturated current still depends on $V_{ov}$ alone, so the slope with gate bias remains $-1$.

**Output conductance.** In a short channel, $U$ can also lower the barrier at the entry end. Let $g_m$ be the derivative of current with respect to $V_{GD'}$ at fixed $U$, and $g_o$ the derivative with respect to $U$ at fixed $V_{GD'}$. At fixed $I$ the resistive drops do not change, so $dV_{GD'}=dV_{GS}+dV_{SD}$ and $dU=dV_{SD}$. Thus

$$0=g_m(dV_{GS}+dV_{SD})+g_o\,dV_{SD},$$

$$\frac{dV_{SD}}{dV_{GS}}=-\frac{g_m}{g_m+g_o}.$$

If the threshold falls by 0.03 V per volt of $U$, then $g_o=0.03\,g_m$ in saturation and the magnitude of the slope is $1/1.03=0.971$. The full model gives the same value when the gate bias is varied around $-3$ V. At $-3$ V the reverse voltage becomes 5.70 V instead of 5.85 V. The penalty is slightly reduced, because the larger channel drop now lowers the threshold.

**Temperature.** At 150 °C, a rough $T^{-2}$ law halves the mobility. The access resistances are doubled in the model, and the threshold is held fixed. The reverse voltage becomes 3.86 V at zero bias and 6.86 V at $-3$ V. Heating adds about 1.0 V to both; the difference remains 3.00 V.

## Two cases in which the penalty disappears

**The gate is turned on.** With $V_{GS}=5.0$ V the source end is also above threshold, and the saturation condition fails. The current integral now runs to $U<V_{ov}$:

$$I=\beta\left(V_{ov}U-\frac{U^2}{2}\right).$$

For small $U$ the quadratic term can be dropped, and $V_{ov}$ is close to $V_{GS}-V_{th}=3.5$ V when $IR_S$ and $U$ are neglected beside it. The channel then acts as a resistance $1/(119.5\times3.5)\ \Omega=2.4$ mΩ. Adding the access resistances gives 47.4 mΩ, so $V_{SD}\approx20\times0.0474=0.95$ V and the power is 19.0 W. The off-state voltages no longer matter, since the channel is open at both ends. This is why a short dead time reduces the loss: it replaces off-state reverse conduction by conduction with the gate on.

**A diode carries the current.** Add a parallel diode that drops 0.9 V at 20 A. At $V_{GS}=0$ the gate can then rise only about 0.9 V above the drain, less than the 1.5 V threshold, and the channel stays closed. A bias of $-3$ V closes it further. The calculated voltage is 0.900 V in both cases. A drop of 0.9 V is optimistic for a diode that must also block a 400 V bus; about 1.5 V or more is typical at this current. A diode with a series resistance that brings its drop to 1.5 V at 20 A still removes the penalty (1.49 V against 1.50 V), whereas one that drops 3.0 V leaves about 0.8 V of it. The full 3 V penalty thus requires that no other path carries an appreciable part of the current at the reverse voltage the channel needs, here 5.85 V at $-3$ V. A path that takes over at a lower voltage reduces the penalty or removes it.

## The model beside a real transistor

The parameters are rough values for a p-GaN-gate transistor of the 650 V class with an on-resistance near 50 mΩ. A reverse voltage of a few volts with the gate at zero is the right size for such devices. A dead time of 100 ns is on the long side for GaN; if the short midpoint swing is neglected, the loss scales in proportion to it. Constant mobility and constant temperature are both simplifications. Velocity saturation adds about 0.17 V in the estimate above, and operation at 150 °C about 1.0 V. Charge trapping, which can raise the resistance after the device has blocked a high voltage, is left out, as are gate leakage and the finite time of the gate transition. If the whole channel drop at $-3$ V fell within a tenth of the gate length, the field would be 0.49 MV/cm, against a rough breakdown field of 3.3 MV/cm. The result depends on the assumed length: the same drop within 15 nm would reach the breakdown value. The estimate therefore cannot rule out breakdown, and the manufacturer's limit on negative gate voltage must be respected.

## Using the result

The 2.40 W is the price of the extra 3 V of turn-off margin at the stated current, dead time and frequency. It does not settle which bias gives the lowest converter loss, because the bias can also affect the switching transitions and the risk of accidental turn-on.

If $-3$ V is needed, the dead time can compensate. If the short time of the midpoint swing is neglected, keeping the average dead-time loss at its zero-bias value requires the same product $V_{SD}t_d$:

$$t_d=100\ \mathrm{ns}\times\frac{2.846}{5.846}\approx49\ \mathrm{ns}.$$

The time removed from the dead time is spent with the gate on, where the transistor still dissipates 19.0 W; that part is counted with the ordinary conduction loss and adds 0.39 W on average. Keeping the sum of both losses unchanged requires the same product $(V_{SD}-0.948\ \mathrm{V})\,t_d$, which gives $100\ \mathrm{ns}\times1.898/4.898\approx39$ ns. The shorter dead time is usable if the two transistors still cannot conduct together, allowing for driver delays and the time the midpoint needs to swing. If that dead time is too short to be safe, and zero bias gives too little margin, a parallel diode is another option. The stray inductance of its connection must be low enough for the diode to take over most of the current early in the dead time; otherwise the saving is small. Its own capacitance and recovery losses must also enter the budget. The remaining values are collected in the numerical output.

## Computed results

```
gate width 200 mm, gate length 1.0 um
barrier 20 nm, relative permittivity 9.0
mobility 1500 cm2/Vs, electron mass 0.2 m_e
sheet resistance 500 ohm per square
contact resistance 0.5 ohm mm
access lengths: drain 15, source 1 um
threshold 1.5 V, on-state gate bias 5.0 V
load current 20 A, temperature 300 K
dead time 100 ns, twice per period
switching frequency 200 kHz
gate capacitance 0.398 uF/cm2
beta 119.5 A/V2
R_D 40.0 mohm, R_S 5.0 mohm
on-resistance 47.4 mohm
overdrive V_ov 0.578 V, I*R_D 0.800 V
I*R_S 0.100 V
V_GS 0 V: V_SD formula 2.878 V, full model 2.846 V
  loss while conducting 56.9 W, period average 2.28 W
V_GS -3 V: V_SD formula 5.878 V, full model 5.846 V
  loss while conducting 116.9 W, period average 4.68 W
V_GS -5 V: V_SD formula 7.878 V, full model 7.846 V
  loss while conducting 156.9 W, period average 6.28 W
gate to drain-end voltage, V_GS 0: 2.046 V
same, V_GS -3 V: 2.046 V
gated-channel drop: V_GS 0 1.946 V, -3 V 4.946 V
conducting fraction of period 0.040
extra average loss from 0 to -3 V: 2.40 W
gate on: V_SD 0.948 V, loss 19.0 W
model forward current, V_GS 0, same |V_DS|: 2e-25 A
with body diode: V_SD 0.900 V at V_GS 0, 0.900 V at -3 V
full model minus formula at 20 A: -33 mV
same at 30 K, density of states included: -0.65 mV
threshold lowering 0.03 V/V: slope 0.9709 V/V
  gm/(gm+go) 0.9709, V_SD at -3 V 5.702 V
velocity limit 1.5e+07 cm/s: V_ov 0.746 V
electron density at drain end 1.37e+12 cm^-2
least density at velocity limit 4.16e+11 cm^-2
at 150 C: mobility factor 0.50
  V_SD 3.861 V at V_GS 0, 6.861 V at -3 V
inductor 200 uH, bus 400 V, output 200 V
ripple 2.50 A peak to peak; average loss with ripple:
  2.28 W at V_GS 0, 4.68 W at -3 V
output charge 120 nC: swing takes 6.0 ns
field if drop at -3 V falls in 0.1 gate length: 0.49 MV/cm
rough breakdown field 3.3 MV/cm
```
